# The three-halves law for crystal height beside a facet edge: test program

```python
"""
Result under test: if the surface free energy per projected area is
    f(p) = f0 + b p + g p^3,   p = |grad z|,   b = beta / h,
an axisymmetric equilibrium crystal has a facet of radius r_f = 2 b / lam and
outside it   z0 - z = (2/3) sqrt(lam / (6 g)) (r - r_f)^(3/2).
Symbols: beta step free energy per length (equal to the stiffness, isotropic
steps), h step height, A strength of the step repulsion A/l^2 per length,
g cubic coefficient, lam chemical potential excess per atomic volume,
r_e edge radius of a facet whose number of layers is blocked.
Units: eV, nm, K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from mpmath import zeta

k_B = constants.k / constants.e            # eV/K

# ---- example parameters (rough values for a lead crystallite) ----
T = 400.0
h = 0.29
spacing = 0.35
beta = 0.30
A = 0.010
r_f = 1000.0
R = 1200.0                                 # outer rim where height is held
kT = k_B * T
b = beta / h
lam = 2 * b / r_f


def statistics_factor(temp):
    return 0.5 * (1 + np.sqrt(1 + 4 * A * beta / (k_B * temp) ** 2))


def cubic_coefficient(temp):
    s_t = statistics_factor(temp)
    return np.pi ** 2 * (k_B * temp * s_t) ** 2 / (6 * beta * h ** 3)


s = statistics_factor(T)
g = cubic_coefficient(T)

# ---- test: many-step product state is an eigenstate with the stated energy ----
ring = 10.0


def product_state(x):
    value = 1.0
    for i in range(len(x)):
        for j in range(i):
            value *= abs(np.sin(np.pi * (x[i] - x[j]) / ring)) ** s
    return value


worst_local = 0.0
for x in (np.array([0.3, 2.9, 5.1, 8.2]), np.array([1.0, 2.7, 6.4, 7.9])):
    n_steps = len(x)
    d = 5e-3
    psi = product_state(x)
    kinetic = 0.0
    for i in range(n_steps):
        e = np.zeros(n_steps)
        e[i] = d
        second = (-product_state(x + 2 * e) + 16 * product_state(x + e)
                  - 30 * psi + 16 * product_state(x - e)
                  - product_state(x - 2 * e)) / (12 * d * d)
        kinetic -= kT ** 2 / (2 * beta) * second / psi
    potential = sum(A * (np.pi / ring) ** 2
                    / np.sin(np.pi * (x[i] - x[j]) / ring) ** 2
                    for i in range(n_steps) for j in range(i))
    formula = (kT * np.pi * s) ** 2 * n_steps * (n_steps ** 2 - 1) \
        / (6 * beta * ring ** 2)
    worst_local = max(worst_local, abs((kinetic + potential) / formula - 1))
assert worst_local < 1e-5

# ---- test: free energy of two wandering steps from the transfer matrix ----
# relative coordinate y on a ring; finite slice length leaves a small error
dy = ring / 400
y = np.arange(1, 400) * dy
slice_length = 0.05
variance = 2 * kT * slice_length / beta
pair_energy = A * (np.pi / ring) ** 2 / np.sin(np.pi * y / ring) ** 2
half_weight = np.exp(-slice_length * pair_energy / (2 * kT))
kernel = np.exp(-(y[:, None] - y[None, :]) ** 2 / (2 * variance))
kernel *= dy / np.sqrt(2 * np.pi * variance)
kernel *= half_weight[:, None] * half_weight[None, :]
pair_numeric = -kT * np.log(np.linalg.eigvalsh(kernel)[-1]) / slice_length
pair_formula = (kT * np.pi * s) ** 2 / (beta * ring ** 2)
assert abs(pair_numeric / pair_formula - 1) < 0.02

# ---- test: minimize the functional over edge, rim slope and exponent ----
nodes, weights = np.polynomial.legendre.leggauss(100)


def trial_energy(params, power):
    edge, rim_slope, exponent = params[0] * r_f, params[1], params[2]
    if not (0 < edge < R - 1 and rim_slope > 0 and 1.05 < exponent < 5):
        return 1e12
    span = R - edge
    root = np.sqrt(span)
    u = 0.5 * root * (nodes + 1)
    w = 0.5 * root * weights * 2 * u
    dist = u * u
    r = edge + dist
    amplitude = rim_slope / (exponent * span ** (exponent - 1))
    slope = amplitude * exponent * dist ** (exponent - 1)
    height = amplitude * (span ** exponent - dist ** exponent)
    surface = np.sum(w * r * (b * slope + g * slope ** power))
    volume = np.sum(w * r * height) \
        + amplitude * span ** exponent * edge ** 2 / 2
    return surface - lam * volume


def best_trial(power):
    point = np.array([0.95, 0.10, 1.8])
    for _ in range(4):
        point = minimize(trial_energy, point, args=(power,),
                         method="Nelder-Mead",
                         options=dict(xatol=1e-9, fatol=1e-10,
                                      maxiter=3000, maxfev=3000)).x
    return point


cubic_fit = best_trial(3)
square_fit = best_trial(2)
rim_slope_formula = np.sqrt(lam * (R - r_f) / (6 * g))
assert abs(cubic_fit[0] - 1) < 2e-3
assert abs(cubic_fit[1] / rim_slope_formula - 1) < 2e-3
assert abs(cubic_fit[2] - 1.5) < 2e-3 * 1.5
assert abs(square_fit[0] - 1) < 2e-3 and abs(square_fit[2] - 2) < 4e-3


# ---- continuum profile of a facet with edge r_e ----
def blocked_profile(r_e):
    u = np.linspace(0, np.sqrt(R - r_e), 4001)
    r = r_e + u * u
    slope = np.sqrt(u * u * (lam * (r + r_e) / 2 - b) / (3 * g * r))
    integrand = slope * 2 * u
    fall = np.concatenate(
        ([0.0], np.cumsum(0.5 * (integrand[1:] + integrand[:-1])
                          * np.diff(u))))
    return r, fall


def edge_for_layers(n):
    # the rim is the middle of a pinned step, hence the half layer
    return brentq(lambda q: blocked_profile(q)[1][-1] - (n + 0.5) * h,
                  0.52 * r_f, R - 5)


# ---- discrete concentric steps, relaxed by Newton iteration ----
def relax_steps(n):
    r_e = edge_for_layers(n)
    r_grid, fall = blocked_profile(r_e)
    predicted = np.interp((np.arange(1, n + 1) - 0.5) * h, fall, r_grid)
    r = predicted.copy()
    strength = g * h ** 3
    idx = np.arange(n)
    converged = False
    for _ in range(60):
        full = np.append(r, R)
        gap = np.diff(full)
        mid = 0.5 * (full[1:] + full[:-1])
        inner = strength * (0.5 / gap ** 2 + 2 * mid / gap ** 3)
        outer = strength * (0.5 / gap ** 2 - 2 * mid / gap ** 3)
        grad = beta - lam * h * r + inner
        grad[1:] += outer[:-1]
        diag = -lam * h + strength * (2 / gap ** 3 + 6 * mid / gap ** 4)
        diag[1:] += strength * (-2 / gap ** 3 + 6 * mid / gap ** 4)[:-1]
        off = -strength * 6 * mid[:-1] / gap[:-1] ** 4
        hess = np.zeros((n, n))
        hess[idx, idx] = diag
        hess[idx[:-1], idx[1:]] = off
        hess[idx[1:], idx[:-1]] = off
        move = -np.linalg.solve(hess, grad)
        t = 1.0
        while np.any(np.diff(np.append(r + t * move, R)) < 0.3 * gap):
            t *= 0.5
        r = r + t * move
        if np.max(np.abs(move)) < 1e-8:
            converged = True
            break
    assert converged
    full = np.append(r, R)
    gap = np.diff(full)
    mid = 0.5 * (full[1:] + full[:-1])
    energy = np.sum(beta * r - lam * h * r ** 2 / 2) \
        + np.sum(strength * mid / gap ** 2)
    return energy, r, r_e, predicted, hess


# ---- test: the layer number of lowest energy selects r_f ----
ideal_layers = blocked_profile(r_f)[1][-1] / h - 0.5
candidates = list(range(int(ideal_layers) - 15, int(ideal_layers) + 17))
energies = [relax_steps(n)[0] for n in candidates]
best_n = candidates[int(np.argmin(energies))]
assert candidates[0] < best_n < candidates[-1]
assert abs(best_n - ideal_layers) < 2
_, radii, edge_best, predicted, hess = relax_steps(best_n)
assert np.linalg.eigvalsh(hess)[0] > 0
deviation_best = np.max(np.abs(radii - predicted))
assert deviation_best < 1.0


# ---- test: terrace widths near the edge, and the top step's offset ----
# formula and relaxation both use the energy g h^3/l^2 of evenly spaced steps,
# so their agreement does not test that energy at the edge; for wandering
# steps the mean offset of the top step is larger, about 6.5 nm here
def first_terrace(r_e):
    return (2 * g * h ** 2 / (lam - b / r_e)) ** (1 / 3)


c = first_terrace(r_f)
offset = -float(zeta(1 / 3)) * c
terraces = np.diff(radii)
for n in (1, 2, 8):                        # edge curvature is neglected
    assert abs(terraces[n - 1] / (c * n ** (-1 / 3)) - 1) < 0.03
assert abs(radii[0] - edge_best - offset) < 0.3

# ---- test: blocked facet well inside the equilibrium radius ----
n_blocked = int(blocked_profile(0.7 * r_f)[1][-1] / h)
_, radii_b, edge_b, predicted_b, hess_b = relax_steps(n_blocked)
deviation_blocked = np.max(np.abs(radii_b - predicted_b))
assert np.linalg.eigvalsh(hess_b)[0] > 0
assert deviation_blocked < 1.0
assert abs((radii_b[1] - radii_b[0]) / first_terrace(edge_b) - 1) < 0.03

# ---- example profile ----
prefactor = (2 / 3) * np.sqrt(lam / (6 * g))
prefactor_blocked = (2 / 3) * np.sqrt((lam - b / edge_b) / (3 * g))


def ideal_slope(dist):
    return np.sqrt(lam * dist / (6 * g))


# ---- neglected: an excluded step width, assumed here to be one row spacing ----
# steps that only avoid sharing a lattice row do not have such a width
width = spacing * np.sqrt(3) / 2


def wide_step_slope(dist):
    if dist <= 0:
        return 0.0
    q = width / h

    def balance(p):
        return g * (3 * p ** 2 / (1 - q * p) ** 2
                    + 2 * q * p ** 3 / (1 - q * p) ** 3) - lam * dist / 2
    return brentq(balance, 0, 0.95 / q, xtol=1e-14)


def wide_step_fall(dist):
    return quad(lambda u: 2 * u * wide_step_slope(u * u),
                0, np.sqrt(dist))[0]


# ---- neglected: thermal wandering of the top step ----
# harmonic estimate with the neighbouring step held fixed; it is somewhat low,
# since wandering of all the steps together gives about 1.9 nm
spring = 6 * g * h ** 3 / c ** 4
wander_sq = kT / (2 * np.sqrt(spring * beta))
q0 = np.sqrt(spring / beta)
mode_sum = quad(lambda v: kT / (spring * (v * v + 1)) * q0 / np.pi,
                0, np.inf)[0]
assert abs(mode_sum / wander_sq - 1) < 1e-6

# ---- neglected: barrier for a new layer on the facet ----
barrier = np.pi * beta * r_f / 2
top = minimize_scalar(lambda r: -(2 * np.pi * r * beta
                                  - lam * h * np.pi * r * r),
                      bounds=(0, r_f), method="bounded")
assert abs(-top.fun / barrier - 1) < 1e-6
assert abs(top.x / (r_f / 2) - 1) < 1e-3

atom_volume = h * spacing ** 2 * np.sqrt(3) / 2
excess = lam * atom_volume

print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"step height h = {h:.2f} nm, in-plane spacing = {spacing:.2f} nm")
print(f"step free energy beta = {beta:.2f} eV/nm")
print(f"step repulsion A = {A:.3f} eV nm")
print(f"facet radius r_f = {r_f:.0f} nm, rim radius R = {R:.0f} nm")
print(f"linear coefficient b = {b:.4f} eV/nm^2")
print(f"A beta/(kT)^2 = {A * beta / kT ** 2:.3f}, factor s = {s:.4f}")
print(f"cubic coefficient g = {g:.4f} eV/nm^2")
print(f"g without repulsion (A=0) = {g / s ** 2:.4f} eV/nm^2")
print(f"multiplier lam = {lam:.6f} eV/nm^3")
print(f"atomic volume = {atom_volume:.5f} nm^3")
print(f"chemical potential excess = {excess:.3e} eV per atom")
print(f"vapour supersaturation = {100 * np.expm1(excess / kT):.3f} percent")
print(f"prefactor of the 3/2 law = {prefactor:.5f} nm^(-1/2)")
for dist in (25.0, 50.0, 100.0, 200.0):
    print(f"at {dist:.0f} nm: slope {ideal_slope(dist):.4f}, "
          f"fall {prefactor * dist ** 1.5:.3f} nm")
print(f"fall at 100 nm in angstrom = {prefactor * 1e4:.1f}")
print(f"product state: worst relative error = {worst_local:.1e}")
print(f"two steps on {ring:.0f} nm ring, matrix: {pair_numeric:.6f} eV/nm")
print(f"two steps on {ring:.0f} nm ring, formula: {pair_formula:.6f} eV/nm")
print(f"trial minimum, p^3 term: edge {cubic_fit[0] * r_f:.2f} nm")
print(f"trial minimum, p^3 term: exponent {cubic_fit[2]:.4f}")
print(f"trial minimum, p^2 term: exponent {square_fit[2]:.4f}")
print(f"layers at lowest energy = {best_n}, continuum {ideal_layers:.2f}")
print(f"continuum edge for that layer number = {edge_best:.2f} nm")
print(f"largest step radius deviation = {deviation_best:.3f} nm")
for n in (1, 2, 8):
    print(f"terrace {n}: relaxed {terraces[n - 1]:.3f} nm, "
          f"formula {c * n ** (-1 / 3):.3f} nm")
print(f"top step beyond edge, even-spacing energy: relaxed {radii[0] - edge_best:.3f} nm")
print(f"top step beyond edge, even-spacing energy: formula {offset:.3f} nm")
print(f"blocked facet: layers {n_blocked}, edge {edge_b:.2f} nm")
print(f"blocked: largest radius deviation = {deviation_blocked:.3f} nm")
print(f"blocked: first terrace relaxed {radii_b[1] - radii_b[0]:.3f} nm")
print(f"blocked: first terrace formula {first_terrace(edge_b):.3f} nm")
print(f"blocked: prefactor = {prefactor_blocked:.5f} nm^(-1/2)")
print(f"assumed excluded step width = {width:.3f} nm")
for dist in (25.0, 100.0):
    fall_w = wide_step_fall(dist)
    change = 100 * (fall_w / (prefactor * dist ** 1.5) - 1)
    local = dist * wide_step_slope(dist) / fall_w
    print(f"with width, {dist:.0f} nm: fall {fall_w:.3f} nm "
          f"({change:.1f} percent)")
    print(f"with width, {dist:.0f} nm: local exponent {local:.3f}")
print(f"top step rms, harmonic, neighbour fixed = {np.sqrt(wander_sq):.2f} nm")
for temp in (300.0, 500.0):
    print(f"g at {temp:.0f} K, same beta and A = "
          f"{cubic_coefficient(temp):.4f} eV/nm^2")
print(f"new-layer barrier = {barrier:.1f} eV = {barrier / kT:.0f} kT")
print("done: every assertion held")
```

Output:

```
temperature 400 K, kT = 0.03447 eV
step height h = 0.29 nm, in-plane spacing = 0.35 nm
step free energy beta = 0.30 eV/nm
step repulsion A = 0.010 eV nm
facet radius r_f = 1000 nm, rim radius R = 1200 nm
linear coefficient b = 1.0345 eV/nm^2
A beta/(kT)^2 = 2.525, factor s = 2.1658
cubic coefficient g = 1.2530 eV/nm^2
g without repulsion (A=0) = 0.2671 eV/nm^2
multiplier lam = 0.002069 eV/nm^3
atomic volume = 0.03077 nm^3
chemical potential excess = 6.365e-05 eV per atom
vapour supersaturation = 0.185 percent
prefactor of the 3/2 law = 0.01106 nm^(-1/2)
at 25 nm: slope 0.0829, fall 1.382 nm
at 50 nm: slope 0.1173, fall 3.910 nm
at 100 nm: slope 0.1659, fall 11.060 nm
at 200 nm: slope 0.2346, fall 31.281 nm
fall at 100 nm in angstrom = 110.6
product state: worst relative error = 1.9e-11
two steps on 10 nm ring, matrix: 0.001834 eV/nm
two steps on 10 nm ring, formula: 0.001834 eV/nm
trial minimum, p^3 term: edge 1000.00 nm
trial minimum, p^3 term: exponent 1.5000
trial minimum, p^2 term: exponent 2.0000
layers at lowest energy = 107, continuum 107.37
continuum edge for that layer number = 1000.48 nm
largest step radius deviation = 0.176 nm
terrace 1: relaxed 5.881 nm, formula 5.884 nm
terrace 2: relaxed 4.668 nm, formula 4.670 nm
terrace 8: relaxed 2.941 nm, formula 2.942 nm
top step beyond edge, even-spacing energy: relaxed 5.735 nm
top step beyond edge, even-spacing energy: formula 5.727 nm
blocked facet: layers 355, edge 699.52 nm
blocked: largest radius deviation = 0.233 nm
blocked: first terrace relaxed 7.055 nm
blocked: first terrace formula 7.095 nm
blocked: prefactor = 0.00835 nm^(-1/2)
assumed excluded step width = 0.303 nm
with width, 25 nm: fall 1.274 nm (-7.9 percent)
with width, 25 nm: local exponent 1.461
with width, 100 nm: fall 9.460 nm (-14.5 percent)
with width, 100 nm: local exponent 1.429
top step rms, harmonic, neighbour fixed = 1.60 nm
g at 300 K, same beta and A = 1.0767 eV/nm^2
g at 500 K, same beta and A = 1.4533 eV/nm^2
new-layer barrier = 471.2 eV = 13671 kT
done: every assertion held
```
